The lucky-electron estimate for a silicon channel

**Problem.** Near the drain of a silicon transistor with an SiO₂ gate insulator, an electron starts at rest in a field of 0.5 MV/cm. Its mean free path is 7.8 nm, and every collision takes all its kinetic energy. Estimate the probability that it reaches 3.2 eV, roughly the height of the oxide barrier, before its first collision. Then find how the answer changes when the electron may try again within a 100 nm region, and judge which assumptions matter most.

**Assumptions and units**

The field is uniform and the electron moves along it. Collisions are independent, and their chance per unit length of path is the same at every energy. Since a collision returns the electron to rest, the next flight begins afresh.

The algebra uses atomic units, in which the electron charge, the electron mass and ħ have magnitude one. F denotes the magnitude of the force on the electron, so no minus sign from its charge appears below. The energy to be reached is Φ and the mean free path is λ. For the numbers, energies are in eV and lengths in nm. A field of 0.5 MV/cm is 0.5 × 10⁶ V spread over 10⁷ nm, so the force is F = 0.05 eV/nm.

**The distance needed**

Let p be the crystal momentum along the field and E(p) the kinetic energy in the band. Between collisions,

dp/dt = F, v = dE/dp.

The chain rule gives the rate of energy gain:

dE/dt = (dE/dp)(dp/dt) = vF.

Since dx = v dt, dividing by v gives

dE/dx = F.

The effective mass has dropped out. A heavier electron takes longer to cover a given distance, but it gains the same energy over it. The result does not need a parabolic band, but the model takes the electron to keep moving forward all the way to the target. In silicon this is an idealization: the lowest conduction band, followed along the field from a valley minimum, can turn over below 3.2 eV. A real electron may then need to pass into a higher band or be scattered into another direction to reach the target. Integration from rest gives Φ = Fd, so

d = Φ/F = 3.2/0.05 = 64 nm = 640 Å.

The field region must therefore supply a potential drop of at least 3.2 V. With a smaller drop, an electron starting from rest cannot reach the target in this model, however long its mean free path.

**The chance of a free flight**

Let S(s) be the probability of travelling a path s without a collision. To survive to s + ds, the electron must survive to s and then avoid a collision in ds, which has probability ds/λ. Hence

S(s + ds) = S(s)(1 − ds/λ).

Subtracting S(s) and dividing by ds gives

dS/ds = −S/λ.

Separating the variables and using S(0) = 1,

ln S(s) = −s/λ, S(s) = exp(−s/λ).

The first collision falls between s and s + ds with probability S(s) ds/λ. The mean distance to it is therefore

∫₀^∞ s exp(−s/λ) ds/λ = λ,

by one integration by parts, so λ is indeed the mean free path.

For motion along the field, the path needed is d. The requested probability is

P = S(d) = exp[−Φ/(Fλ)].

**The number**

The energy gained over one mean free path is

Fλ = 0.05 × 7.8 = 0.390 eV.

The target is 3.2/0.390 = 8.2 times this energy, and

P = exp(−8.205) ≈ 2.7 × 10⁻⁴.

To the accuracy of the model this is 3 × 10⁻⁴. If flights from rest are repeated under the same conditions, about 3700 are needed per success on average, since the mean number of independent trials up to and including the first success is 1/P.

An average flight gains 0.39 eV. The successful flight has to be more than eight times as long as the average one, and the exponential measures how rare that is. When Fλ is much larger than Φ, a collision during the required distance is unlikely and P approaches one. When F tends to zero, the required distance grows as 1/F and P falls faster than any power of F.

**Why the estimate is an order of magnitude**

Taking the logarithm,

ln P = −Φ/(Fλ).

Differentiation with respect to ln λ, at fixed Φ and F, gives

d ln P/d ln λ = λ d(ln P)/dλ = Φ/(Fλ) = 8.2.

A small relative change in λ thus produces a relative change in P about eight times as large. The same factor applies to F, because F and λ enter as a product. For a ten per cent change the exponential itself should be used. Lowering λ to 7.02 nm gives 1.1 × 10⁻⁴, and raising it to 8.58 nm gives 5.8 × 10⁻⁴. The two results differ by a factor of about five.

**Several attempts in one region**

P belongs to one flight. In a uniform region of length L, an electron that collides early can start again. Success may begin at the entrance, or after a collision at a position s that leaves at least d ahead, so that 0 < s < L − d.

Because every flight starts from rest and goes forward, collisions occur along the region with probability ds/λ in each element ds. The free run after a collision is independent of what came before. Its chance of reaching length d is exp(−d/λ).

Take d ≤ L ≤ 2d. Two separate successful runs would occupy at least 2d, so they cannot both fit, apart from a boundary case of zero probability. The possible successes are then mutually exclusive, and their probabilities add:

P_L = exp(−d/λ) + ∫₀^(L−d) exp(−d/λ) ds/λ

= exp(−d/λ)[1 + (L − d)/λ].

For L = 100 nm,

P_L = 2.73 × 10⁻⁴ × [1 + (100 − 64)/7.8]

= 2.73 × 10⁻⁴ × 5.62 ≈ 1.5 × 10⁻³.

At L = d the bracket is one and the single-flight result returns. For L > 2d, successes can overlap in the count. The same expression is then the expected number of successful runs, which is an upper bound on the chance of at least one.

**When the field is not uniform**

The drain field has a peak and falls away from it. As a second case, let x be the distance back from the peak towards the source, and take

F(x) = F_m exp(−x/ℓ),

with F_m = 0.05 eV/nm and ℓ = 100 nm. An electron that starts a distance d before the peak gains

Φ = ∫₀^d F_m exp(−x/ℓ) dx = F_m ℓ[1 − exp(−d/ℓ)].

Solving for the exponential and taking the logarithm,

exp(−d/ℓ) = 1 − Φ/(F_m ℓ),

d = −ℓ ln[1 − Φ/(F_m ℓ)].

Here F_m ℓ = 5 eV, so

d = −100 ln(1 − 3.2/5) = 102 nm.

The flight is 38 nm longer than in the uniform field, and the probability becomes exp(−102.2/7.8) ≈ 2 × 10⁻⁶. With the peak field and λ held fixed, the result has fallen by a factor of about 130. If F_m ℓ is less than Φ, the logarithm has no real value: the whole profile cannot supply the energy. If ℓ is very large, expanding the logarithm to first order gives d = Φ/F_m, as in the uniform field.

**A few cases**

The hot case in the table is derived in the next section. All rows refer to one flight from rest and a target of 3.2 eV.

| Case | λ (nm) | d (nm) | P |
|---|---:|---:|---:|
| Uniform field | 7.80 | 64 | 2.7 × 10⁻⁴ |
| λ lowered by 10% | 7.02 | 64 | 1.1 × 10⁻⁴ |
| λ raised by 10% | 8.58 | 64 | 5.8 × 10⁻⁴ |
| Device at 400 K | 6.72 | 64 | 7.3 × 10⁻⁵ |
| Decaying field | 7.80 | 102 | 2.0 × 10⁻⁶ |

**Temperature**

Suppose that λ is limited by phonons of energy ω and that 7.8 nm applies at 300 K. For an electron energy well above ω, emission is proportional to n + 1 and absorption to n with nearly the same factor, where n is the mean phonon number. Their sum is proportional to 2n + 1, so λ is proportional to 1/(2n + 1). With n = 1/[exp(ω/k_BT) − 1],

2n + 1 = [exp(ω/k_BT) + 1]/[exp(ω/k_BT) − 1],

1/(2n + 1) = tanh[ω/(2k_BT)].

The last step multiplies numerator and denominator by exp[−ω/(2k_BT)]. For a rough silicon phonon energy of 0.063 eV, the ratio of the two hyperbolic tangents reduces λ to 6.72 nm at 400 K. Then P = exp[−3.2/(0.05 × 6.72)] ≈ 7 × 10⁻⁵, about a quarter of its value at 300 K, with the field and target unchanged. This figure holds only if every phonon collision ends the attempt. In the partial-loss model of the next section, with absorption included, the fraction reaching the target in 100 nm falls only to about 0.7 of its 300 K value, because part of the added scattering is absorption, which returns energy.

The electron's own thermal energy has a smaller effect. An initial energy ε reduces the energy still to be gained to Φ − ε, and so multiplies P by exp[ε/(Fλ)] if the path lies along the field. Write y = ε/(k_BT) and a = k_BT/(Fλ). The average over a Maxwell distribution is

(2/√π) ∫₀^∞ √y exp[−(1 − a)y] dy = (1 − a)^(−3/2).

The substitution u = (1 − a)y brings out the power, and the remaining integral of √u exp(−u) is √π/2. At 300 K the factor is 1.11. It is an upper estimate, since an electron launched in another direction follows a longer path for the same gain. For a sideways or backward launch the extra path outweighs the initial energy. Averaged over random launch directions in a parabolic band with a single mass, the factor is 0.87, so the thermal start lowers P slightly.

**What a collision really removes**

Complete energy loss is a strong assumption. A phonon of 0.063 eV takes away a small part of the energy of an electron near 3 eV. To see the consequence, keep λ = 7.8 nm but let each collision remove 0.063 eV and send the electron in a random direction. Below that energy it does not scatter, and phonon absorption is omitted.

I followed 10,000 such electrons numerically from rest in the uniform field. The band was taken as parabolic with the same mass in every direction; the value of that mass does not affect the shape of the path. In each short time step the acceleration was constant, and a collision was drawn at random with probability 1 − exp(−path/λ). An electron was stopped when it reached 3.2 eV or had advanced 100 nm. The fraction reaching the target was 0.100, with a sampling error of 0.003. The finite time step allows at most one collision per step and biases this number upward: when the free flights are followed exactly, the fraction is 0.092. This is roughly 60 times the value P_L found for complete loss in the same region. The factor depends on what is left out. Restoring phonon absorption at 300 K, with the same total λ, raises the fraction to about 0.15, or about 100 times P_L. Impact ionization, which removes at least the band-gap energy, is also omitted and acts in the opposite direction.

Energy conservation shows why long free flights are no longer required. After N collisions, at a distance x down the field,

E = Fx − 0.063N,

with energies in eV. Over 100 nm the field supplies 5 eV. An electron can therefore lose up to 1.8 eV and still reach the target, which allows as many as 28 collisions.

It follows that 7.8 nm cannot be read both as the distance between phonon collisions and as the distance between complete losses. In the lucky-electron formula used here it has the second meaning. The mean free path in silicon also becomes shorter at high energy, whereas the simulation keeps it constant. If λ depends on energy, but a single collision still ends the attempt, the survival equation gives

dS/S = −dx/λ(E) = −dE/[Fλ(E)],

P = exp{−∫₀^Φ dE/[Fλ(E)]}.

A short λ near the top of the energy range thus lowers P. A constant λ takes this integral back to the first result.

**The direction of motion**

The conduction-band valleys of silicon have different masses along and across their axes. Take rough values m_l = 0.92 and m_t = 0.19, and a field at 45° to a valley axis. The acceleration components along and across that axis are F/(√2 m_l) and F/(√2 m_t). An electron starting from rest moves in a straight line along this acceleration, which is not parallel to the field. The ratio of its path to its displacement along the field is the size of the acceleration divided by its component along the field:

r = (F/√2)√(1/m_l² + 1/m_t²) / [(F/2)(1/m_l + 1/m_t)]

= √[2(m_l² + m_t²)]/(m_l + m_t) = 1.20.

The energy gain still depends on the displacement d, but survival depends on the path rd. The extra factor is exp[−(r − 1)d/λ] = exp(−0.197 × 8.205) ≈ 0.20. This applies to the valleys at 45°, and it is rough because masses from the band edge are used up to 3.2 eV. For equal masses r = 1 and the correction disappears.

**From 3.2 eV to the oxide**

Reaching 3.2 eV is not yet injection. The electron must also be directed towards the interface and arrive there without losing its energy. The barrier itself depends on the oxide field. Suppose that this field is 1 MV/cm and pulls electrons away from the silicon, with force F_ox.

At a distance z inside the oxide, the field and the image force change the potential energy by

U(z) = −F_ox z − κ/(4εz), κ = (ε_Si − ε)/(ε_Si + ε).

With rough relative permittivities ε_Si = 11.7 for silicon and ε = 2.1 for the fast response of the oxide, κ is positive and the image force attracts the electron back. Setting dU/dz = 0 gives z² = κ/(4εF_ox). At this maximum the two terms are equal, so

U_max = −2F_ox z = −√(κF_ox/ε).

Converted from atomic units, the lowering is 0.22 eV. If the target is lowered by this amount, P is multiplied by exp(0.218/0.390) = 1.75.

An electron with an energy δ too small to pass over the barrier may tunnel. Without the image force the barrier is triangular and ends at z = δ/F_ox. For an oxide mass m, the semiclassical transmission is

T(δ) = exp{−2 ∫₀^(δ/F_ox) √[2m(δ − F_ox z)] dz}

= exp[−4√(2m) δ^(3/2)/(3F_ox)].

In the lucky-electron distribution, the number of electrons at Φ − δ is larger than at Φ by a factor of exp[δ/(Fλ)]. The contribution from tunnelling, relative to P, is therefore

∫₀^Φ exp[δ/(Fλ)] T(δ) dδ/(Fλ).

Numerical integration with m = 0.5 gives 0.20, an addition of about a fifth. It assumes that the energy is directed towards the interface. The two barrier corrections overlap, since the image force also changes the tunnelling barrier, so they should not be multiplied.

**Comparison with a real transistor**

The field in this example is high: it exceeds the breakdown field of thick, lightly doped silicon, roughly 0.3 MV/cm, and can be sustained because the drain region is narrow. A rough steady-state law for the number of ionizations per unit length is 0.07 exp(−1.2/0.5) = 0.0064 per nm, where both fields in the exponent are in MV/cm. Over 64 nm this gives 0.4 events. The electron is not in a steady state over so short a distance, so this number serves as a warning that carrier multiplication matters, and not as a prediction. Of the assumptions given a number above, complete loss and the uniform field matter most. In the cases chosen, allowing partial loss raises the probability for the 100 nm region by a factor of roughly 60 (about 100 with phonon absorption), while the decaying field lowers the probability for one flight by a factor of about 130. These factors refer to different probabilities and should not be multiplied. A transistor with a supply near 1 V does not provide the 3.2 V drop, and an electron that is to reach 3.2 eV there needs another source of energy, such as collisions with other electrons.

**Answer**

For one flight from rest, the stated model gives a probability of about 3 × 10⁻⁴. For repeated flights in the 100 nm uniform region it gives about 1.5 × 10⁻³. Neither is a ratio of gate current to drain current. That ratio also requires the field profile, energy-dependent scattering, and the chance of travelling to and through the oxide.
